# Water, Not Hydroxide, Is the Net Oxidant in Alkaline Silicon Etching: verification in Python

```python
"""
Result under test: in alkaline silicon etching water is the net electron acceptor,
    4 H2O + 4 e- -> 4 OH- + 2 H2,
and the whole reaction, for a silicate that has lost n protons, is
    Si + n OH- + (4-n) H2O -> SiO_n(OH)_(4-n)^(n-) + 2 H2.
Symbols: h = hydroxide concentration (mol/L); nbar = mean number of protons
lost per dissolved silicate; B1, B2 = constants (L/mol) for the reactions of
Si(OH)4 and SiO(OH)3- with OH-; N, M = silicon atoms and surface hydrides of
a finite crystal. Reaction coefficients are negative for reactants.
Bath data marked 'rough' are rounded typical values, not measurements.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

# ---------- Balancing by conservation of Si, O, H and charge ----------
composition = {
    "Si": (1, 0, 0, 0), "H2O": (0, 1, 2, 0), "OH-": (0, 1, 1, -1),
    "H2": (0, 0, 2, 0), "e-": (0, 0, 0, -1), "O2-": (0, 1, 0, -2)}
for n in range(5):
    composition["silicate%d" % n] = (1, 4, 4 - n, -n)


def null_vectors(names):
    return sp.Matrix([composition[s] for s in names]).T.nullspace()


def balance(names, fixed, value):
    vectors = null_vectors(names)
    assert len(vectors) == 1, "the balance is not unique"
    v = vectors[0]
    scale = sp.Integer(value) / v[names.index(fixed)]
    return {s: int(v[i] * scale) for i, s in enumerate(names)}


def add(*reactions):
    total = {}
    for reaction in reactions:
        for s, c in reaction.items():
            total[s] = total.get(s, 0) + c
    return {s: c for s, c in total.items() if c != 0}


reduction = balance(["H2O", "OH-", "H2", "e-"], "e-", -4)
assert reduction == {"H2O": -4, "OH-": 4, "H2": 2, "e-": -4}
assert len(null_vectors(["OH-", "H2", "e-"])) == 0

# Formal reduction of hydroxide to oxide, then hydrolysis of the oxide.
oxide_route = balance(["OH-", "O2-", "H2", "e-"], "e-", -4)
hydrolysis = balance(["O2-", "H2O", "OH-"], "O2-", -oxide_route["O2-"])
assert add(oxide_route, hydrolysis) == reduction

oxidation, overall = {}, {}
for n in range(5):
    product = "silicate%d" % n
    oxidation[n] = balance(["Si", "OH-", product, "H2O", "e-"], "Si", -1)
    overall[n] = balance(["Si", "OH-", "H2O", product, "H2"], "Si", -1)
    assert oxidation[n]["e-"] == 4
    assert oxidation[n]["OH-"] == -(4 + n) and oxidation[n]["H2O"] == n
    assert add(oxidation[n], reduction) == add(overall[n])
    assert overall[n]["OH-"] == -n and overall[n]["H2O"] == -(4 - n)

# ---------- Electron ledger from bonds (electronegativity Si < H < O) ----------
bond_names = ["SiSi", "SiH", "SiO", "OH", "HH"]
hydride_exchange = np.array([0, -1, 1, -1, 1])   # Si-H + H2O -> Si-OH + H2
backbond_cut = np.array([-1, 1, 1, -1, 0])       # Si-Si + H2O -> Si-OH + Si-H
valence_si = np.array([2, 1, 1, 0, 0])
valence_h = np.array([0, 1, 0, 1, 2])
valence_o = np.array([0, 0, 1, 1, 0])
for step in (hydride_exchange, backbond_cut):
    for valence in (valence_si, valence_h, valence_o):
        assert valence @ step == 0
# Steady hydride number and four Si-O bonds made per atom fix both step counts.
step_counts = np.linalg.solve(
    np.array([[hydride_exchange[1], backbond_cut[1]],
              [hydride_exchange[2], backbond_cut[2]]], float), [0.0, 4.0])
assert np.allclose(step_counts, [2, 2])
cycle = step_counts[0] * hydride_exchange + step_counts[1] * backbond_cut
silicon_change = cycle[1] + cycle[2]
hydrogen_change = cycle[3] - cycle[1]
oxygen_change = -(cycle[2] + cycle[3])
assert np.allclose([silicon_change, hydrogen_change, oxygen_change], [4, -4, 0])
assert np.isclose(cycle[4], reduction["H2"])


# ---------- Dismantle a hydrogen-terminated diamond-lattice crystal ----------
def dissolve_crystal(direction, size=12):
    tetrahedron = [(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)]
    sign = {}
    for x in range(0, size, 2):
        for y in range(0, size, 2):
            for z in range(0, size, 2):
                if (x + y + z) % 4 == 0:
                    sign[(x, y, z)] = 1
                    sign[(x + 1, y + 1, z + 1)] = -1

    def neighbours(p):
        return [tuple(p[i] + sign[p] * d[i] for i in range(3))
                for d in tetrahedron]

    alive = set(sign)
    hydrides = {p: sum(q not in alive for q in neighbours(p)) for p in sign}
    initial_hydrides = sum(hydrides.values())
    water = gas = 0
    order = sorted(sign, key=lambda p: (-int(np.dot(p, direction)), p))
    for p in order:
        for q in neighbours(p):
            if q in alive:
                hydrides[q] += 1
                water += 1
        gas += hydrides[p]
        water += hydrides[p]
        alive.remove(p)
    return len(sign), initial_hydrides, water, gas


crystal_100 = dissolve_crystal((0, 0, 1))
crystal_111 = dissolve_crystal((1, 1, 1))
for atoms, surface_h, water, gas in (crystal_100, crystal_111):
    assert water == 4 * atoms
    assert 2 * gas == 4 * atoms + surface_h

# ---------- Reaction order against net consumption ----------
k_attack, k_release, sites, duration = 1.0, 100.0, 1e-3, 100.0


def run_cycle(h_start, regenerated):
    """Sites are attacked by hydroxide; water then releases H2 and renews them."""
    def rhs(t, y):
        free, attacked, h, gas = y
        attack = k_attack * free * h
        release = k_release * attacked
        return [release - attack, attack - release,
                regenerated * release - attack, release]
    sol = solve_ivp(rhs, (0, duration), [sites, 0, h_start, 0],
                    method="LSODA", rtol=1e-9, atol=1e-13)
    assert sol.success
    return sol.y[3, -1], h_start - sol.y[2, -1]


gas_1, loss_1 = run_cycle(1.0, 1)
gas_2, loss_2 = run_cycle(2.0, 1)
gas_c1, loss_c1 = run_cycle(1.0, 0)
gas_c2, loss_c2 = run_cycle(2.0, 0)
order_catalyst = np.log2(gas_2 / gas_1)
order_consumed = np.log2(gas_c2 / gas_c1)
for h_start, gas in ((1.0, gas_1), (2.0, gas_2)):
    formula = k_attack * k_release * h_start / (k_attack * h_start + k_release)
    # The start-up transient changes the mean rate by about 1e-4.
    assert abs(gas / (sites * duration) / formula - 1) < 1e-3
assert abs(order_catalyst - 1) < 0.03 and abs(order_consumed - 1) < 0.03
assert loss_1 / gas_1 < 1e-3 and abs(loss_c1 / gas_c1 - 1) < 1e-3

# ---------- Bath example: inputs, all rough and rounded ----------
temperature = 353.0        # K
koh = 6.0                  # mol/L
bath_volume = 1.0          # L
etch_rate = 1.0            # um/min
depth = 300.0              # um
area = 50.0                # cm2
B1, B2 = 1e4, 10.0         # L/mol
standard_voltage = 0.9     # V, Si + 4 H2O -> Si(OH)4 + 2 H2

faraday = const.e * const.N_A
thermal = const.k * temperature / const.e
molar_volume = const.physical_constants["molar volume of silicon"][0] * 1e6
silicon = area * depth * 1e-4 / molar_volume
silicate = silicon / bath_volume
minutes = depth / etch_rate
electrons = 4 * silicon
hydrogen = 2 * silicon
current_density = electrons * faraday / (area * minutes * 60) * 1e3


def fractions(h, second=B2):
    weights = np.array([1.0, B1 * h, B1 * second * h**2])
    return weights / weights.sum()


def mean_loss(h, second=B2):
    return fractions(h, second) @ np.arange(3)


h_end = brentq(lambda h: h + mean_loss(h) * silicate - koh, 1e-6, koh)
nbar = mean_loss(h_end)
oh_used = (koh - h_end) * bath_volume
share = fractions(h_end)
oh_oxidation = -silicon * sum(share[n] * oxidation[n]["OH-"] for n in range(3))
oh_reduction = silicon * reduction["OH-"]
water_reduction = -silicon * reduction["H2O"]
water_returned = silicon * sum(share[n] * oxidation[n]["H2O"] for n in range(3))
water_used = water_reduction - water_returned
assert abs(oh_oxidation - oh_reduction - oh_used) < 1e-9
# Hydrogen atoms entering must equal those leaving in silicate and gas.
h_in = 2 * water_used + oh_used
h_out = silicon * (4 - nbar) + 2 * hydrogen
assert abs(h_in - h_out) < 1e-9


# ---------- Potentials ----------
def water_potential(h):
    return -thermal * np.log(h)


def silicon_potential(h, n=0):
    log_constant = [0.0, np.log(B1), np.log(B1 * B2)][n]
    concentration = silicate * fractions(h)[n]
    return -standard_voltage + thermal / 4 * (
        np.log(concentration) - log_constant - (4 + n) * np.log(h))


def driving_voltage(h):
    return water_potential(h) - silicon_potential(h)


assert np.ptp([silicon_potential(h_end, n) for n in range(3)]) < 1e-10
decade = thermal * np.log(10)


def slope_per_decade(function, h):
    d = 1e-4
    return (function(h * 10**d) - function(h * 10**(-d))) / (2 * d)


for h in (1e-5, 1e-4, 1e-2, 0.1, h_end):
    loss = mean_loss(h)
    assert abs(slope_per_decade(water_potential, h) + decade) < 1e-7
    assert abs(slope_per_decade(silicon_potential, h)
               + (4 + loss) / 4 * decade) < 1e-7
    assert abs(slope_per_decade(driving_voltage, h) - loss / 4 * decade) < 1e-7
voltage_bath = driving_voltage(h_end)
voltage_neutral = driving_voltage(1e-7)
assert voltage_bath > voltage_neutral > 0

# ---------- Sizes of neglected effects, from rough inputs ----------
vapour = 0.33              # atm of water above the bath
h2_solubility = 1e-3       # mol/L at 1 atm, upper value; salting-out in KOH lowers it
o2_dissolved = 1e-4        # mol/L
diffusion = 5e-5           # cm2/s, used for both OH- and O2
layer = 0.01               # cm, stagnant layer
water_activity, oh_coefficient = 0.7, 3.0
gas_litres = hydrogen * const.R * temperature / const.atm * 1e3
wet_litres = gas_litres / (1 - vapour)
water_carried = hydrogen * vapour / (1 - vapour)
silicon_flux = silicon / (area * minutes * 60)
oh_depletion = nbar * silicon_flux * layer / (diffusion * h_end * 1e-3)
oxygen_share = diffusion * o2_dissolved * 1e-3 / layer / silicon_flux
dissolved_share = h2_solubility * bath_volume / hydrogen
water_shift = thermal * (4 - nbar) / 4 * np.log(water_activity)
oh_shift = thermal * nbar / 4 * np.log(oh_coefficient)
nbar_low = mean_loss(h_end, B2 / 10)
assert oxygen_share < 0.05 and oh_depletion < 0.1


# ---------- Output ----------
def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("Reduction coefficients:", reduction)
for n in range(3):
    print(f"Overall, n={n}:", overall[n])
print("Formal n=4 overall:", overall[4])
print("Steps per Si (hydride, backbond):", np.rint(step_counts).astype(int))
print("Crystal 100: N, M, H2O, H2 =", crystal_100)
print("Crystal 111: N, M, H2O, H2 =", crystal_111)
show("Cycle k1", k_attack, "L/(mol s)")
show("Cycle k2", k_release, "1/s")
show("Cycle sites", sites, "mol/L")
show("Cycle duration", duration, "s")
show("Order, hydroxide regenerated", order_catalyst)
show("Order, hydroxide consumed", order_consumed)
show("OH- lost per H2, regenerated, h=1 mol/L", loss_1 / gas_1)
show("OH- lost per H2, consumed, h=1 mol/L", loss_c1 / gas_c1)
show("Temperature (rough)", temperature, "K")
show("Initial KOH (rough)", koh, "mol/L")
show("Bath volume", bath_volume, "L")
show("Etch rate (rough)", etch_rate, "um/min")
show("Depth", depth, "um")
show("Open area", area, "cm2")
print(f"B1, B2 (rough): {B1:g}, {B2:g} L/mol")
show("Standard voltage (rough)", standard_voltage, "V")
show("Silicon molar volume", molar_volume, "cm3/mol")
show("Silicon dissolved", silicon, "mol")
show("Etch time", minutes, "min")
show("Electrons transferred", electrons, "mol")
show("Equivalent current density", current_density, "mA/cm2")
show("Hydrogen made", hydrogen, "mol")
show("Dry hydrogen at 1 atm and bath temperature", gas_litres, "L")
show("Mean protons lost, nbar", nbar)
show("Final hydroxide", h_end, "mol/L")
show("OH- taken by oxidation", oh_oxidation, "mol")
show("OH- made by reduction", oh_reduction, "mol")
show("OH- net used", oh_used, "mol")
show("Water taken by reduction", water_reduction, "mol")
show("Water returned by oxidation", water_returned, "mol")
show("Water net used", water_used, "mol")
show("Water potential per OH- decade", -decade * 1e3, "mV")
show("Si potential per OH- decade", -(4 + nbar) / 4 * decade * 1e3, "mV")
show("Driving voltage per OH- decade", nbar / 4 * decade * 1e3, "mV")
show("Driving voltage in bath", voltage_bath, "V")
show("Formal voltage at 1e-7 mol/L OH-", voltage_neutral, "V")
print(f"Vapour; upper H2 solubility (rough): {vapour:g} atm; {h2_solubility:g} mol/L")
print(f"O2; diffusion; layer (rough): {o2_dissolved:g} mol/L; "
      f"{diffusion:g} cm2/s; {layer:g} cm")
print(f"Water activity; OH- coefficient (rough): "
      f"{water_activity:g}; {oh_coefficient:g}")
show("Wet gas volume", wet_litres, "L", 3)
show("Water carried off as vapour", water_carried, "mol", 3)
show("Hydrogen left dissolved, upper estimate", dissolved_share * 100, "%", 2)
show("Largest O2 share of electrons", oxygen_share * 100, "%", 2)
show("Surface OH- depletion, ion migration neglected", oh_depletion * 100, "%", 2)
show("Voltage shift, water activity", water_shift * 1e3, "mV", 2)
show("Voltage shift, OH- activity", oh_shift * 1e3, "mV", 2)
show("nbar if B2 is ten times smaller", nbar_low, "", 3)
print("no test failed")
```

Running it gives:

```
Reduction coefficients: {'H2O': -4, 'OH-': 4, 'H2': 2, 'e-': -4}
Overall, n=0: {'Si': -1, 'OH-': 0, 'H2O': -4, 'silicate0': 1, 'H2': 2}
Overall, n=1: {'Si': -1, 'OH-': -1, 'H2O': -3, 'silicate1': 1, 'H2': 2}
Overall, n=2: {'Si': -1, 'OH-': -2, 'H2O': -2, 'silicate2': 1, 'H2': 2}
Formal n=4 overall: {'Si': -1, 'OH-': -4, 'H2O': 0, 'silicate4': 1, 'H2': 2}
Steps per Si (hydride, backbond): [2 2]
Crystal 100: N, M, H2O, H2 = (216, 198, 864, 531)
Crystal 111: N, M, H2O, H2 = (216, 198, 864, 531)
Cycle k1: 1 L/(mol s)
Cycle k2: 100 1/s
Cycle sites: 0.001 mol/L
Cycle duration: 100 s
Order, hydroxide regenerated: 0.9858
Order, hydroxide consumed: 0.9871
OH- lost per H2, regenerated, h=1 mol/L: 0.0001
OH- lost per H2, consumed, h=1 mol/L: 1
Temperature (rough): 353 K
Initial KOH (rough): 6 mol/L
Bath volume: 1 L
Etch rate (rough): 1 um/min
Depth: 300 um
Open area: 50 cm2
B1, B2 (rough): 10000, 10 L/mol
Standard voltage (rough): 0.9 V
Silicon molar volume: 12.06 cm3/mol
Silicon dissolved: 0.1244 mol
Etch time: 300 min
Electrons transferred: 0.4976 mol
Equivalent current density: 53.34 mA/cm2
Hydrogen made: 0.2488 mol
Dry hydrogen at 1 atm and bath temperature: 7.206 L
Mean protons lost, nbar: 1.983
Final hydroxide: 5.753 mol/L
OH- taken by oxidation: 0.7442 mol
OH- made by reduction: 0.4976 mol
OH- net used: 0.2467 mol
Water taken by reduction: 0.4976 mol
Water returned by oxidation: 0.2467 mol
Water net used: 0.2509 mol
Water potential per OH- decade: -70.04 mV
Si potential per OH- decade: -104.8 mV
Driving voltage per OH- decade: 34.72 mV
Driving voltage in bath: 1.03 V
Formal voltage at 1e-7 mol/L OH-: 0.9159 V
Vapour; upper H2 solubility (rough): 0.33 atm; 0.001 mol/L
O2; diffusion; layer (rough): 0.0001 mol/L; 5e-05 cm2/s; 0.01 cm
Water activity; OH- coefficient (rough): 0.7; 3
Wet gas volume: 10.8 L
Water carried off as vapour: 0.123 mol
Hydrogen left dissolved, upper estimate: 0.4 %
Largest O2 share of electrons: 0.36 %
Surface OH- depletion, ion migration neglected: 0.95 %
Voltage shift, water activity: -5.5 mV
Voltage shift, OH- activity: 17 mV
nbar if B2 is ten times smaller: 1.85
no test failed
```
